# Which dislocation-loop variants vanish in a single 220 image?: a program that tests the result

```python
"""
Result under test: with one 220 reflection, g.b = 0 for one half of the
faulted a/3<111> loop variants and for one sixth of the perfect a/2<110>
Burgers-vector variants of an fcc translation lattice.
Symbols: g = reflection vector in 1/a; b = Burgers vector in a;
a = cubic lattice parameter; u = elastic displacement;
normal = unit normal of the loop plane. Opposite b count as one variant.
The image calculation uses isotropic elasticity and two-beam columns,
at the exact Bragg condition, without absorption or surface relaxation.
Its contrast ratios are not values for CeO2, whose elastic anisotropy can
bring the residual contrast of perfect loops much closer to the visible one.
"""
import itertools
import numpy as np

POISSON = 0.30             # rough value
LATTICE_NM = 0.54          # rough value for CeO2
RADIUS_NM = 10.0
EXTINCTION_NM = 40.0       # round model parameter
THICKNESS_NM = 90.0
FIELD_SIDE_NM = 500.0
SEEN_FAULTED, SEEN_PERFECT = 60, 50
CORE_NM = 1.0              # smoothing length at the dislocation line


def distinct_up_to_sign(vectors):
    kept = []
    for v in vectors:
        if not any(np.allclose(v, w) or np.allclose(v, -w) for w in kept):
            kept.append(v)
    return np.array(kept)


def invisible_fraction(g, burgers):
    return np.mean(np.abs(burgers @ np.asarray(g, float)) < 1e-9)


# Variants generated from the lattice itself
primitive = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
cell_volume = abs(np.linalg.det(primitive))
steps = np.array(list(itertools.product(range(-2, 3), repeat=3)))
lattice = steps @ primitive
lengths = np.linalg.norm(lattice, axis=1)
shortest = lengths[lengths > 1e-9].min()
perfect = distinct_up_to_sign(lattice[np.isclose(lengths, shortest)])

crosses = [np.cross(p, q) for p, q in itertools.combinations(perfect, 2)]
areas = np.array([np.linalg.norm(c) for c in crosses])
dense_area = areas.min()
faulted = distinct_up_to_sign([
    c / dense_area * (cell_volume / dense_area)
    for c, area in zip(crosses, areas) if np.isclose(area, dense_area)])
normals = faulted / np.linalg.norm(faulted, axis=1)[:, None]
assert len(faulted) == 4 and len(perfect) == 6
assert np.allclose(np.abs(faulted), 1 / 3)

g220 = np.array([2.0, 2.0, 0.0])
g2m20 = np.array([2.0, -2.0, 0.0])
family = [(2, 2, 0), (2, -2, 0), (2, 0, 2),
          (2, 0, -2), (0, 2, 2), (0, 2, -2)]
for g in family:
    assert np.isclose(invisible_fraction(g, faulted), 1 / 2)
    assert np.isclose(invisible_fraction(g, perfect), 1 / 6)

# Perfect loops on inclined {111} planes, sign of b chosen so that b.n > 0
perfect_loops = []
for b in perfect:
    for n in normals:
        if abs(b @ n) > 1e-9:
            perfect_loops.append((b * np.sign(b @ n), n))
assert len(perfect_loops) == 12
loop_b = np.array([b for b, n in perfect_loops])
assert np.isclose(invisible_fraction(g220, loop_b), 1 / 6)
faulted_loops = list(zip(faulted, normals))

# Two reflections: how often does each variant appear?
images_faulted = sum((np.abs(faulted @ g) > 1e-9).astype(int)
                     for g in (g220, g2m20))
images_perfect = sum((np.abs(perfect @ g) > 1e-9).astype(int)
                     for g in (g220, g2m20))
assert np.all(images_faulted == 1)
assert sorted(images_perfect) == [1, 1, 2, 2, 2, 2]


def plane_axes(normal):
    first = np.cross(normal, [0.3, 0.5, 0.8])
    first /= np.linalg.norm(first)
    return first, np.cross(normal, first)


def area_field(x, g, b, normal, radius):
    """g.u from the elastic field of point loops summed over the area."""
    e1, e2 = plane_axes(normal)
    height = abs(x @ normal)
    nodes, weights = np.polynomial.legendre.leggauss(200)
    top = np.arcsinh(radius / height)
    t = 0.5 * top * (nodes + 1)
    rho = height * np.sinh(t)
    ring = rho * height * np.cosh(t) * weights * 0.5 * top
    angle = 2 * np.pi * np.arange(96) / 96
    direction = np.outer(np.cos(angle), e1) + np.outer(np.sin(angle), e2)
    r = x - rho[:, None, None] * direction[None, :, :]
    dist = np.linalg.norm(r, axis=2)
    unit = r / dist[:, :, None]
    ug, ub, un = unit @ g, unit @ b, unit @ normal
    kernel = (1 - 2 * POISSON) * (
        (g @ b) * un + (g @ normal) * ub - (b @ normal) * ug)
    kernel = (kernel + 3 * ug * ub * un) / dist**2
    integral = np.sum(kernel * ring[:, None]) * 2 * np.pi / len(angle)
    return integral / (8 * np.pi * (1 - POISSON))


def line_field(points, g, b, normal, radius, segments, core):
    """g.u from the solid angle and integrals along the loop line."""
    e1, e2 = plane_axes(normal)
    angle = 2 * np.pi * np.arange(segments + 1) / segments
    corners = radius * (np.outer(np.cos(angle), e1)
                        + np.outer(np.sin(angle), e2))
    square = np.sum(points**2, axis=1)
    dist = np.sqrt(square)
    along_g = points @ g
    line_part = np.zeros(len(points))
    solid_angle = np.zeros(len(points))
    for v1, v2 in zip(corners[:-1], corners[1:]):
        mid = 0.5 * (v1 + v2)
        c = np.cross(v2 - v1, b)
        r2 = np.maximum(square - 2 * (points @ mid) + mid @ mid, 0)
        r = np.sqrt(r2 + core**2)
        gr, rc = along_g - g @ mid, points @ c - mid @ c
        line_part -= (g @ c) / r / (4 * np.pi)
        line_part += ((g @ c) / r - gr * rc / (r * r * r)) / (
            8 * np.pi * (1 - POISSON))
        if abs(g @ b) > 1e-9:
            x1, x2 = points @ v1, points @ v2
            p = np.sqrt(np.maximum(square - 2 * x1 + v1 @ v1, 0))
            q = np.sqrt(np.maximum(square - 2 * x2 + v2 @ v2, 0))
            triple = -(points @ np.cross(v1, v2))
            below = (dist * p * q + (square - x1) * q + (square - x2) * p
                     + (v1 @ v2 - x1 - x2 + square) * dist)
            solid_angle -= 2 * np.arctan2(triple, below)
    return (g @ b) * solid_angle / (4 * np.pi) + line_part


# The phase jump and the two forms of the elastic field
jump_error, field_error = 0.0, 0.0
for b, n in faulted_loops + perfect_loops:
    small = 1e-3 * RADIUS_NM * n
    jump = (area_field(small, g220, b, n, RADIUS_NM)
            - area_field(-small, g220, b, n, RADIUS_NM))
    jump_error = max(jump_error, abs(jump - g220 @ b))
    e1, e2 = plane_axes(n)
    x = RADIUS_NM * (0.7 * n + 0.4 * e1 - 0.3 * e2)
    by_area = area_field(x, g220, b, n, RADIUS_NM)
    by_line = line_field(x[None, :], g220, b, n, RADIUS_NM, 400, 0.0)[0]
    field_error = max(field_error, abs(by_area - by_line))
assert jump_error < 0.01       # finite distance from the loop surface
assert field_error < 1e-3      # polygon in place of a circle


def image_contrast(b, normal, columns, step, segments):
    """RMS change of dark-field intensity, averaged over three depths."""
    side = (np.arange(columns) + 0.5) / columns * 40.0 - 20.0
    slices = int(round(110.0 / step))
    z = -55.0 + (np.arange(slices) + 0.5) * step
    px, py, pz = np.meshgrid(side, side, z, indexing="ij")
    root = np.sqrt(2)
    points = np.stack([(px - py) / root, (px + py) / root, pz], axis=-1)
    turns = line_field(points.reshape(-1, 3), g220, b, normal,
                       RADIUS_NM, segments, CORE_NM)
    phase = np.exp(2j * np.pi * turns.reshape(columns**2, slices))
    cosine = np.cos(np.pi * step / EXTINCTION_NM)
    sine = np.sin(np.pi * step / EXTINCTION_NM)
    background = np.sin(np.pi * THICKNESS_NM / EXTINCTION_NM)**2
    result = []
    for depth in (35.0, 45.0, 55.0):
        start = int(round((55.0 - depth) / step))
        stop = start + int(round(THICKNESS_NM / step))
        direct = np.ones(columns**2, complex)
        diffracted = np.zeros(columns**2, complex)
        for k in range(start, stop):
            f = phase[:, k]
            direct, diffracted = (
                cosine * direct + 1j * sine * f * diffracted,
                cosine * diffracted + 1j * sine * np.conj(f) * direct)
        assert np.allclose(abs(direct)**2 + abs(diffracted)**2, 1)
        change = abs(diffracted)**2 - background
        result.append(np.sqrt(np.mean(change**2)))
    return np.mean(result)


def contrast_groups(loops, columns, step, segments):
    values = np.array([image_contrast(b, n, columns, step, segments)
                       for b, n in loops])
    hidden = np.array([abs(g220 @ b) < 1e-9 for b, n in loops])
    return values[hidden], values[~hidden]


fault_hid, fault_vis = contrast_groups(faulted_loops, 24, 1.0, 36)
perf_hid, perf_vis = contrast_groups(perfect_loops, 24, 1.0, 36)
coarse_fh, coarse_fv = contrast_groups(faulted_loops, 20, 1.25, 28)
coarse_ph, coarse_pv = contrast_groups(perfect_loops, 20, 1.25, 28)
fault_ratio = fault_hid.mean() / fault_vis.mean()
perf_ratio = perf_hid.mean() / perf_vis.mean()
fault_shift = fault_ratio - coarse_fh.mean() / coarse_fv.mean()
perf_shift = perf_ratio - coarse_ph.mean() / coarse_pv.mean()
assert fault_ratio < 1
assert abs(fault_shift) < 0.1 and abs(perf_shift) < 0.1

# Corrected loop numbers and their spread from random variants
f_fault = invisible_fraction(g220, faulted)
f_perf = invisible_fraction(g220, perfect)
true_fault = SEEN_FAULTED / (1 - f_fault)
true_perf = SEEN_PERFECT / (1 - f_perf)
spread_fault = np.sqrt(true_fault * f_fault / (1 - f_fault))
spread_perf = np.sqrt(true_perf * f_perf / (1 - f_perf))
rng = np.random.default_rng(7)
for burgers, number, fraction, spread in (
        (faulted, true_fault, f_fault, spread_fault),
        (perfect, true_perf, f_perf, spread_perf)):
    draws = rng.integers(len(burgers), size=(20000, int(round(number))))
    seen = np.sum((np.abs(burgers @ g220) > 1e-9)[draws], axis=1)
    estimates = seen / (1 - fraction)
    assert abs(estimates.mean() / number - 1) < 0.01
    assert abs(estimates.std() / spread - 1) < 0.04

# Cations in one inserted {111} layer: volume formula and direct count
loop_area = np.pi * RADIUS_NM**2
spacing_nm = LATTICE_NM * cell_volume / dense_area
cations = loop_area * spacing_nm / (cell_volume * LATTICE_NM**3)
edge = shortest * LATTICE_NM
i, j = np.meshgrid(np.arange(-80, 81), np.arange(-80, 81))
site_distance = edge * np.sqrt(i**2 + j**2 + i * j)
counted = np.count_nonzero(site_distance <= RADIUS_NM)
assert abs(counted / cations - 1) < 0.02   # discrete rim of the disc
for b, n in perfect_loops:
    assert np.isclose((b @ n) * LATTICE_NM, spacing_nm)

field_cm2 = (FIELD_SIDE_NM * 1e-7)**2
total_seen = SEEN_FAULTED + SEEN_PERFECT
total_true = true_fault + true_perf
tilt = abs(normals[0, 2])
coverage = total_true * loop_area * tilt / FIELD_SIDE_NM**2

# Unequal populations: visible Frank share 60 percent; in-plane b doubled
uneven_fault = SEEN_FAULTED / 0.60
weights = np.where(np.abs(perfect[:, 2]) < 1e-9, 2.0, 1.0)
visible = np.abs(perfect @ g220) > 1e-9
uneven_perf = SEEN_PERFECT / (weights[visible].sum() / weights.sum())

for name, scale, burgers in (("faulted, b = a/3", 3, faulted),
                             ("perfect, b = a/2", 2, perfect)):
    for b in burgers:
        indices = [int(round(v)) for v in scale * b]
        print(f"{name} {indices}: |g.b| = {abs(g220 @ b):.4f}")
print(f"invisible faulted fraction, 220: {f_fault:.4f}")
print(f"invisible perfect fraction, 220: {f_perf:.4f}")
for label, g in (("111", (1, 1, 1)), ("400", (4, 0, 0))):
    print(f"invisible fractions, {label}: faulted "
          f"{invisible_fraction(g, faulted):.4f}, perfect "
          f"{invisible_fraction(g, perfect):.4f}")
print("images per faulted variant, 220 and 2-20:", images_faulted.tolist())
print("images per perfect variant, 220 and 2-20:", images_perfect.tolist())
print(f"largest error of phase jump / 2 pi: {jump_error:.1e}")
print(f"largest difference of two field forms: {field_error:.1e}")
print(f"lattice parameter (rough): {LATTICE_NM:.2f} nm")
print(f"Poisson ratio (rough): {POISSON:.2f}")
print(f"loop radius: {RADIUS_NM:.1f} nm")
print(f"field side: {FIELD_SIDE_NM:.0f} nm")
print(f"field area: {field_cm2:.2e} cm^2")
print(f"seen loops: faulted {SEEN_FAULTED}, perfect {SEEN_PERFECT}")
print(f"corrected faulted: {true_fault:.1f} +/- {spread_fault:.1f}")
print(f"corrected perfect: {true_perf:.1f} +/- {spread_perf:.1f}")
print(f"faulted density: {true_fault / field_cm2:.2e} cm^-2")
print(f"perfect density: {true_perf / field_cm2:.2e} cm^-2")
print(f"total seen density: {total_seen / field_cm2:.2e} cm^-2")
print(f"total corrected density: {total_true / field_cm2:.2e} cm^-2")
print(f"faulted/perfect ratio seen: {SEEN_FAULTED / SEEN_PERFECT:.2f}")
print(f"faulted/perfect ratio corrected: {true_fault / true_perf:.2f}")
print(f"{{111}} layer spacing: {spacing_nm:.4f} nm")
print(f"cations per loop: formula {cations:.0f}, counted {counted}")
print(f"stored cations, seen loops: "
      f"{total_seen * cations / field_cm2:.2e} cm^-2")
print(f"stored cations, corrected: "
      f"{total_true * cations / field_cm2:.2e} cm^-2")
print(f"projected loop coverage: {coverage:.3f}")
print(f"faulted number if visible share is 0.60: {uneven_fault:.1f}")
print(f"perfect number if in-plane b have weight 2: {uneven_perf:.1f}")
print(f"image model: extinction {EXTINCTION_NM:.0f} nm, "
      f"foil {THICKNESS_NM:.0f} nm, core {CORE_NM:.1f} nm")
print(f"faulted RMS contrast: g.b=0 {fault_hid.mean():.4f}, "
      f"others {fault_vis.mean():.4f}")
print(f"perfect RMS contrast: g.b=0 {perf_hid.mean():.4f}, "
      f"others {perf_vis.mean():.4f}")
print(f"weakest perfect contrast with g.b not 0: {perf_vis.min():.4f}")
print(f"residual/visible, faulted: {fault_ratio:.3f}, "
      f"mesh shift {fault_shift:+.3f}")
print(f"residual/visible, perfect: {perf_ratio:.3f}, "
      f"mesh shift {perf_shift:+.3f}")
print("every check passed")
```

Output:

```
faulted, b = a/3 [1, -1, 1]: |g.b| = 0.0000
faulted, b = a/3 [-1, -1, 1]: |g.b| = 1.3333
faulted, b = a/3 [-1, -1, -1]: |g.b| = 1.3333
faulted, b = a/3 [1, -1, -1]: |g.b| = 0.0000
perfect, b = a/2 [0, -1, -1]: |g.b| = 1.0000
perfect, b = a/2 [1, 0, -1]: |g.b| = 1.0000
perfect, b = a/2 [1, -1, 0]: |g.b| = 0.0000
perfect, b = a/2 [-1, 0, -1]: |g.b| = 1.0000
perfect, b = a/2 [0, 1, -1]: |g.b| = 1.0000
perfect, b = a/2 [-1, -1, 0]: |g.b| = 2.0000
invisible faulted fraction, 220: 0.5000
invisible perfect fraction, 220: 0.1667
invisible fractions, 111: faulted 0.0000, perfect 0.5000
invisible fractions, 400: faulted 0.0000, perfect 0.3333
images per faulted variant, 220 and 2-20: [1, 1, 1, 1]
images per perfect variant, 220 and 2-20: [2, 2, 1, 2, 2, 1]
largest error of phase jump / 2 pi: 1.4e-03
largest difference of two field forms: 1.1e-05
lattice parameter (rough): 0.54 nm
Poisson ratio (rough): 0.30
loop radius: 10.0 nm
field side: 500 nm
field area: 2.50e-09 cm^2
seen loops: faulted 60, perfect 50
corrected faulted: 120.0 +/- 11.0
corrected perfect: 60.0 +/- 3.5
faulted density: 4.80e+10 cm^-2
perfect density: 2.40e+10 cm^-2
total seen density: 4.40e+10 cm^-2
total corrected density: 7.20e+10 cm^-2
faulted/perfect ratio seen: 1.20
faulted/perfect ratio corrected: 2.00
{111} layer spacing: 0.3118 nm
cations per loop: formula 2488, counted 2491
stored cations, seen loops: 1.09e+14 cm^-2
stored cations, corrected: 1.79e+14 cm^-2
projected loop coverage: 0.131
faulted number if visible share is 0.60: 100.0
perfect number if in-plane b have weight 2: 66.7
image model: extinction 40 nm, foil 90 nm, core 1.0 nm
faulted RMS contrast: g.b=0 0.0347, others 0.1950
perfect RMS contrast: g.b=0 0.0316, others 0.1598
weakest perfect contrast with g.b not 0: 0.1330
residual/visible, faulted: 0.178, mesh shift -0.000
residual/visible, perfect: 0.198, mesh shift -0.000
every check passed
```
